## Worked problem: the zero-temperature Grüneisen parameter of CaF₂ from its elastic constants

### Problem

A cubic CaF₂ crystal of the fluorite structure has four formula units in its cubic cell. The following data are given.

- Lattice constant: $a=$ 5.466 Å (compiled value, Råsander 2015).
- Elastic constants: $C_{11}=$ 164 GPa, $C_{12}=$ 44 GPa, $C_{44}=$ 34 GPa (compiled values, Råsander 2015). The compilation states no temperature; they are used here as the constants at $T=0$ and $P=0$.
- Pressure derivatives, assumed parameters of the model: $C_{11}'=$ 6.0, $C_{12}'=$ 4.5, $C_{44}'=$ 1.3, where the prime means $d/dP$ at $P=0$.
- Atomic masses: $m_{\rm Ca}=$ 40.078 amu and $m_{\rm F}=$ 18.998 amu.

Find

1. the Grüneisen parameters of the acoustic modes along [100], [110] and [111];
2. the limit $\gamma_0$ of the thermal Grüneisen parameter as $T\to0$, and the Debye temperature $\Theta_0$ in the same limit;
3. the linear thermal expansion coefficient at $T=$ 5 K.

**Conventions and premises.** The crystal is treated quasi-harmonically, and its free energy consists of a static lattice part and a phonon part. The temperature is low enough that the thermally occupied modes are acoustic with $\omega=v_sq$. The $C_{ij}(P)$ are the stress–strain coefficients at hydrostatic pressure $P$, so that $\rho v_s^2$ is an eigenvalue of the Christoffel matrix formed with them. Isothermal and adiabatic constants coincide as $T\to0$. Volume derivatives follow hydrostatic compression, and $\alpha$ denotes the linear coefficient, one third of the volume coefficient.

### Solution

**Step 1: one acoustic mode.** Define $\gamma_s=-d\ln\omega_s/d\ln V$ and $C_s=\rho v_s^2$. Hydrostatic pressure keeps the crystal cubic, so a wave vector keeps its direction while its length scales as $V^{-1/3}$. Since $\rho\propto V^{-1}$,

$$\omega_s=q\sqrt{C_s/\rho}\;\propto\;V^{-1/3}\,V^{1/2}\,C_s^{1/2}.$$

With $B=-V\,dP/dV$, one has $d\ln C_s/d\ln V=-(B/C_s)\,dC_s/dP$, and therefore

$$\gamma_s=-\frac16+\frac{B}{2C_s}\frac{dC_s}{dP}.$$

The bulk modulus is $B=(C_{11}+2C_{12})/3=$ 84.0 GPa. The density is

$$\rho=\frac{4(m_{\rm Ca}+2m_{\rm F})}{a^3},$$

which equals 3180 kg/m³.

For a unit vector $\mathbf n$ along $\mathbf q$, the Christoffel matrix has the elements

$$\Gamma_{ii}=C_{44}+(C_{11}-C_{44})n_i^2,\qquad \Gamma_{ij}=(C_{12}+C_{44})n_in_j\quad(i\neq j).$$

Its eigenvalues along the symmetry directions give the following table. L and T mean longitudinal and transverse.

| Mode | $C_s$ | $C_s$ (GPa) | $dC_s/dP$ | $v_s$ (m/s) | $\gamma_s$ |
|---|---|---|---|---|---|
| [100] L | $C_{11}$ | 164 | 6.0 | 7190 | 1.37 |
| [100] T, twice | $C_{44}$ | 34 | 1.3 | 3270 | 1.44 |
| [110] L | $(C_{11}+C_{12}+2C_{44})/2$ | 138 | 6.55 | 6590 | 1.83 |
| [110] T, polarized along [001] | $C_{44}$ | 34 | 1.3 | 3270 | 1.44 |
| [110] T, polarized along $[1\bar10]$ | $(C_{11}-C_{12})/2$ | 60.0 | 0.750 | 4350 | 0.358 |
| [111] L | $(C_{11}+2C_{12}+4C_{44})/3$ | 129 | 6.73 | 6380 | 2.02 |
| [111] T, twice | $(C_{11}-C_{12}+C_{44})/3$ | 51.3 | 0.933 | 4020 | 0.597 |

**Step 2: heat capacity and Debye temperature.** Let $\langle f\rangle=(4\pi)^{-1}\int f\,d\Omega$ be the average over directions, and let

$$S=\sum_{s=1}^{3}\langle v_s^{-3}\rangle .$$

The thermal phonon energy per volume is

$$u=\sum_s\int\frac{d^3q}{(2\pi)^3}\frac{\hbar v_sq}{e^{\hbar v_sq/k_BT}-1}
=\frac{S}{2\pi^2}\frac{(k_BT)^4}{\hbar^3}\int_0^\infty\frac{x^3dx}{e^x-1}
=\frac{\pi^2(k_BT)^4}{30\hbar^3}S .$$

The Bose factor suppresses large $q$, so the $q$ integral has been extended to infinity, as the low-temperature premise permits. Differentiation with respect to $T$ gives the heat capacity per volume,

$$c_V=\frac{2\pi^2k_B^4T^3}{15\hbar^3}S .$$

The Debye temperature $\Theta_0$ is defined by equating this to $c_V=(12\pi^4/5)\,n k_B(T/\Theta_0)^3$, where $n=12/a^3$ is the number of atoms per volume. Hence

$$\Theta_0=\frac{\hbar}{k_B}\left(\frac{18\pi^2n}{S}\right)^{1/3}.$$

**Step 3: the limit of the Grüneisen parameter.** Let $N=nV$ be the fixed number of atoms. The free energy whose heat capacity is $Vc_V$ is

$$F=F_0(V)-\frac{\pi^4}{5}Nk_B\frac{T^4}{\Theta_0^3},$$

where $F_0$ contains the static and zero-point energies. From $P=-(\partial F/\partial V)_T$,

$$\left(\frac{\partial P}{\partial T}\right)_V=-\frac{d\ln\Theta_0}{d\ln V}\,c_V\equiv\gamma_0c_V .$$

To express $\gamma_0$ by the modes, note that $v_s=\omega_s/q$ gives $d\ln v_s/d\ln V=\tfrac13-\gamma_s$. Then

$$\frac{d\ln S}{d\ln V}=-1+3\,\frac{\sum_s\langle\gamma_sv_s^{-3}\rangle}{S}.$$

Since $\Theta_0\propto(VS)^{-1/3}$ at fixed $N$, the constant terms cancel:

$$\boxed{\gamma_0=-\frac{d\ln\Theta_0}{d\ln V}=\frac{\sum_s\int\gamma_sv_s^{-3}\,d\Omega}{\sum_s\int v_s^{-3}\,d\Omega}}$$

**Step 4: the angular integral.** Put $J=\sum_s\langle C_s^{-3/2}\rangle$, so that $S=\rho^{3/2}J$. Inserting the expression for $\gamma_s$ into the boxed average and using $dC_s^{-3/2}/dP=-\tfrac32C_s^{-5/2}\,dC_s/dP$ gives

$$\gamma_0=-\frac16-\frac B3\frac{d\ln J}{dP}.$$

The eigenvalues for a general direction follow from $C_s=C_{44}+\mu_s$. With $A=C_{11}-C_{44}$ and $D=C_{12}+C_{44}$, the characteristic equation is

$$\mu^3-A\mu^2+(A^2-D^2)(n_1^2n_2^2+n_2^2n_3^2+n_3^2n_1^2)\,\mu-(A-D)^2(A+2D)\,n_1^2n_2^2n_3^2=0 .$$

Cubic symmetry reduces the average to

$$\langle f\rangle=\frac4\pi\int_0^1dw\int_0^{\pi/4}d\varphi\,f,$$

with $\mathbf n=(\sqrt{1-w^2}\cos\varphi,\ \sqrt{1-w^2}\sin\varphi,\ w)$.

Numerical integration over the three roots gives $C_{44}^{3/2}J=$ 1.57. For the derivative, $J$ is evaluated at $P=\pm\delta P$ with $\delta P=$ 0.05 GPa and $C_{ij}(P)=C_{ij}+C_{ij}'P$. The central difference

$$\frac{d\ln J}{dP}\simeq\frac{\ln J(\delta P)-\ln J(-\delta P)}{2\,\delta P}$$

equals −0.0459 GPa⁻¹. Therefore

$$\gamma_0=\ 1.12.$$

This value lies between those of the two shear modes along [110], 0.358 and 1.44.

The sum of inverse cubes is $S=$ 4.48 × 10⁻¹¹ s³/m³, and the atomic density is $n=$ 7.35 × 10²⁸ m⁻³. They give $\Theta_0=$ 506 K. Because $d\Theta_0/dP=\gamma_0\Theta_0/B$, the Debye temperature of the model rises with pressure at 6.75 K/GPa.

**Step 5: thermal expansion.** At constant pressure, the volume coefficient is $B^{-1}(\partial P/\partial T)_V$. The linear coefficient is therefore

$$\alpha=\frac{\gamma_0c_V}{3B}=\frac{4\pi^4}{5}\,\frac{\gamma_0nk_B}{B}\left(\frac{T}{\Theta_0}\right)^3 .$$

At $T=$ 5 K, the heat capacity is $c_V=$ 228 J/(m³ K), and

$$\alpha=\ 1.01 × 10⁻⁹\ \mathrm{K^{-1}}.$$

As $T\to0$, $\gamma_0$ and $B$ are constants while $c_V\propto T^3$, so $\alpha\propto T^3$. The coefficient is $\alpha/T^3=$ 8.11 × 10⁻¹² K⁻⁴. The values of $\gamma_s$, $\gamma_0$ and $\alpha$ belong to the model with the assumed pressure derivatives.